# Acoustic phonon tunnelling across a vacuum gap

Two half-spaces face each other across a vacuum gap of mean width $d$. An external support holds $d$ fixed, and the surfaces make small steady vibrations about it. Heat can cross by two channels: surface forces that pass on sound, and evanescent electric fields. The five problems below find both conductances and compare them. At each "Predict" line, write down your answer before reading on.

Conventions: fields vary as $e^{-i\omega t}$ with $\omega>0$, the axis $z$ points from solid 1 to solid 2, and tensile stress is positive. The acoustic impedance is $Z=\rho v$, with density $\rho$ and longitudinal sound speed $v$. Conductances $h$ are per area and hold for small temperature differences.

## Problem 1. Two solids joined by springs

A longitudinal wave meets the gap at normal incidence. The gap passes on a stress $\sigma=K(u_2-u_1)$, where $u_1,u_2$ are the surface displacements and $K$ is a real force gradient per area. The gap has no mass. Find the fraction $t$ of the incident energy that is transmitted.

**Predict:** does $t$ rise or fall with frequency?

**Solution.** Let the incident displacement have unit amplitude, the reflected one amplitude $r_a$ and the transmitted one amplitude $\tau$. A wave moving along $+z$ with amplitude $a$ carries the stress $i\omega Za$, and one moving along $-z$ carries $-i\omega Za$. The massless gap has equal stress on both sides:

$$Z_1(1-r_a)=Z_2\tau .$$

The spring law gives

$$K(\tau-1-r_a)=i\omega Z_2\tau .$$

The first equation yields $1-r_a=Z_2\tau/Z_1$, and the second yields $1+r_a=\tau-i\omega Z_2\tau/K$. Their sum is

$$2=\tau\left(1+\frac{Z_2}{Z_1}-\frac{i\omega Z_2}{K}\right),\qquad \tau=\frac{2Z_1}{Z_1+Z_2-i\omega Z_1Z_2/K}.$$

The energy flux of a wave is $\tfrac12 Z\omega^2|a|^2$, so $t=(Z_2/Z_1)|\tau|^2$:

$$t=\frac{4Z_1Z_2}{(Z_1+Z_2)^2+(\omega Z_1Z_2/K)^2}.$$

Thus $t$ falls with frequency. For $|K|\to\infty$ it becomes $4Z_1Z_2/(Z_1+Z_2)^2$, the value for welded solids.

## Problem 2. The van der Waals spring

Take the nonretarded van der Waals energy per area of two half-spaces, $E=-H/(12\pi d^2)$, with Hamaker constant $H>0$. Find $K$ and the gap dependence of $t$ when the coupling is weak.

**Predict:** is this spring constant positive or negative, and does its sign affect $t$?

**Solution.** The tensile stress across the gap is $\sigma=dE/dd=H/(6\pi d^3)$. Its gradient is

$$K=\frac{d\sigma}{dd}=-\frac{H}{2\pi d^4},\qquad |K|=\frac{H}{2\pi d^4}.$$

The spring constant is negative because the attraction weakens as the gap opens. The transmission contains $K^2$, so the sign drops out.

Coupling is weak when $\omega Z_1Z_2/|K|\gg Z_1+Z_2$. Then the second term of the denominator dominates:

$$t\simeq\frac{4K^2}{\omega^2Z_1Z_2}=\frac{H^2}{\pi^2\omega^2Z_1Z_2\,d^8}.$$

The eighth power is the square of the fourth power in $K$.

## Problem 3. From one wave to a heat conductance

Let both solids be identical. Model each by one longitudinal branch $\omega=v|\mathbf q|$ without shear stiffness, and let $K$ be the same for all in-plane wavevectors $k$. Find an upper bound on the acoustic conductance $h_{\rm ac}$ at temperature $T$.

**Predict:** the number of modes grows as $\omega^2$. What does the factor $\omega^{-2}$ in $t$ do to the sum?

**Solution.** At an angle $\theta$ to the normal, a wave of amplitude $a$ has normal displacement $a\cos\theta$ and stress of magnitude $\omega Za$. The ratio of stress to normal displacement is therefore that of Problem 1 with $Z$ replaced by $Z/\cos\theta$. Hence

$$t(\theta)=\frac{\cos^2\theta}{\cos^2\theta+(\omega Z/2{K})^2}\le\frac{4K^2\cos^2\theta}{\omega^2Z^2}.$$

The Landauer formula for a planar gap, with transmission $\mathcal T$ and Bose occupation $n$, reads

$$h=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\frac{\partial n}{\partial T}\int\frac{k\,dk}{2\pi}\,\mathcal T(\omega,k).$$

With $x=\hbar\omega/k_BT$, the thermal factor is

$$\hbar\omega\frac{\partial n}{\partial T}=k_B\,g(x),\qquad g(x)=\frac{x^2}{4\sinh^2(x/2)}.$$

Here $k=(\omega/v)\sin\theta$, so

$$\int_0^{\omega/v}k\cos^2\theta\,dk=\frac{\omega^2}{4v^2}.$$

The powers of $\omega$ cancel, and the bound on the inner integral $\int k\,dk\,\mathcal T$ is the constant $K^2/(Z^2v^2)$. Using $\int_0^\infty g\,dx=\pi^2/3$,

$$h_{\rm ac}\le h_w=\frac{K^2k_B^{2}T}{12\,\hbar Z^2v^2}=\frac{H^2k_B^{2}T}{48\pi^2\hbar Z^2v^2\,d^8}.$$

The integrand is positive, so an upper cutoff on the phonon frequency would lower $h_{\rm ac}$ and leave the bound intact.

## Problem 4. The dilogarithm law

Now let the same gap carry evanescent electric fields. Use the electrostatic limit and a local permittivity $\varepsilon(\omega)$ with ${\rm Im}\,\varepsilon>0$. The surface reflection coefficient is $r=(\varepsilon-1)/(\varepsilon+1)$, and fluctuational electrodynamics gives

$$\mathcal T=\frac{4({\rm Im}\,r)^2e^{-2kd}}{|1-r^2e^{-2kd}|^2}.$$

Find the conductance $h_{\rm rad}$.

**Predict:** which power of $d$ appears, before any integral is done?

**Solution.** Put $s=kd$. Then $k\,dk=s\,ds/d^2$, and no other $d$ remains, so the law is $d^{-2}$. Write $R=r^2$. Partial fractions give

$$\frac{e^{-2{s}}}{|1-Re^{-2{s}}|^2}=\frac{1}{{\rm Im}\,R}\,{\rm Im}\,\frac{Re^{-2{s}}}{1-Re^{-2{s}}}.$$

For $|R|<1$, expand the last fraction in powers of $R$ and use $\int_0^\infty s\,e^{-2{n}s}ds=1/(4n^2)$:

$$\int_0^\infty\frac{s\,Re^{-2{s}}}{1-Re^{-2{s}}}\,ds=\frac14\sum_{n=1}^\infty\frac{R^n}{n^2}=\frac14{\rm Li}_2(R).$$

Both ends of this line are analytic in $R$ away from the cut $[1,\infty)$, so their equality extends to that whole region. Since ${\rm Im}\,R=2\,{\rm Re}\,r\,{\rm Im}\,r$,

$$\int_0^\infty k\,dk\,\mathcal T=\frac{\Phi}{d^2},\qquad \Phi=\frac{{\rm Im}\,r}{2\,{\rm Re}\,r}\,{\rm Im}\,{\rm Li}_2(r^2),$$

where a point with ${\rm Re}\,r=0$ is filled in by its limit. The Landauer formula becomes

$$h_{\rm rad}=\frac{k_B^{2}T}{4\pi^2\hbar\,d^2}\,J,\qquad J=\int_0^\infty g(x)\,\Phi(x)\,dx.$$

## Problem 5. A silica-like pair at a gap of 1 nm

Apply both laws to two half-spaces of a silica-like model oxide at $T=$ 300 K and $d=$ 1 nm. All material parameters are assumed:

- density 2200 kg/m³ and sound speed 6000 m/s;
- Hamaker constant 6 × 10⁻²⁰ J;
- one polar resonance,

$$\varepsilon(\omega)=\varepsilon_\infty\frac{\omega_L^2-\omega^2-i\gamma\omega}{\omega_T^2-\omega^2-i\gamma\omega},$$

with $\varepsilon_\infty=$ 2, $\omega_T=$ 2 × 10¹⁴ rad/s, $\omega_L=$ 2.4 × 10¹⁴ rad/s and $\gamma=$ 10¹³ rad/s.

Which channel carries more heat, and where could the order reverse?

**Predict:** the ratio $h_w/h_{\rm rad}$ varies as $d^{-6}$. If it is far below one at this gap, by how much must the gap shrink?

**Solution.** The impedance is $Z=$ 1.32 × 10⁷ kg/(m² s), and the force gradient is $|K|=$ 9.55 × 10¹⁵ N/m³. At $\omega=k_BT/\hbar$ and normal incidence, the transmission is 1.36 × 10⁻⁹.

The acoustic bound is

$h_w=$ 0.657 W/(m² K).

Integrating the full $t(\theta)$ instead of its bound gives 0.657 W/(m² K), so $h_w$ also serves as the value of $h_{\rm ac}$ here.

For the radiative channel, the frequency integral is $J=$ 0.0984, which gives

$h_{\rm rad}=$ 1.35 × 10⁶ W/(m² K).

The ratio $h_w/h_{\rm rad}$ is 4.86 × 10⁻⁷: in this model the dilogarithm law carries more heat at this gap.

To find where the order could reverse, set $h_w=h_{\rm rad}$. The temperature prefactors cancel, leaving

$$d_\times=\left(\frac{H}{Zv\sqrt{12J}}\right)^{1/3}.$$

The result is $d_\times=$ 0.0887 nm. The sixth root turns the small ratio of conductances into a much milder reduction of the gap.

For every $d>d_\times$, the chain $h_{\rm ac}\le h_w<h_{\rm rad}$ holds. Within the model, acoustic tunnelling can therefore overtake the local radiative law only at a gap below $d_\times$. The condition $d<d_\times$ is necessary for overtaking but not sufficient, because $h_w$ is an upper bound on $h_{\rm ac}$.